# Why a longer screening length can cost less voltage: test program

```python
# RESULT UNDER TEST
# A metal electrode with lattice permittivity kappa*eps0 and density of states
# g screens over lambda = sqrt(kappa*eps0/(e^2 g)). For a film of fixed
# polarization P between two such short-circuited electrodes the voltage lost
# in the electrodes is V = P/(Cf + Cs), Cf = film capacitance per area,
# Cs = kappa*eps0/(2 lambda). Raising kappa at fixed g lengthens lambda
# but lowers V.
# Internal units: nm, V, elementary charge e (so energies are in eV).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

EPS0 = sc.epsilon_0 / sc.e * 1e-9                 # e/(V nm)
UC_CM2 = 1e-2 / sc.e * 1e-18                      # e/nm^2 per uC/cm^2
A_KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/2m, eV nm^2
KT = sc.k * 358.15 / sc.e                         # eV, at 85 C

# Rough inputs for a hafnia film. The density of states is illustrative,
# several times below that of titanium nitride.
P_uc, thick, kappa_film, dos = 20.0, 10.0, 30.0, 10.0
coercive, breakdown = 1.0, 4.0                    # MV/cm, rough
layer_thick, kappa_layer = 0.5, 10.0              # nonpolar interface layer
P = P_uc * UC_CM2
C_film = EPS0 * kappa_film / thick
kappas = (5.0, 10.0, 20.0)

# Parabolic band with the free-electron mass and the chosen density of states
k_fermi = 2 * np.pi**2 * A_KIN * dos
e_fermi = A_KIN * k_fermi**2
n_bulk = k_fermi**3 / (3 * np.pi**2)


def screening_length(kappa, g=dos):
    return np.sqrt(EPS0 * kappa / g)


def elastance(kappa, g=dos):
    """Voltage per unit charge density for one electrode."""
    return screening_length(kappa, g) / (EPS0 * kappa)


def lost_voltage(series_elastance, pol=P):
    return pol / (C_film + 1 / series_elastance)


def linear_carriers(g):
    return lambda phi: (-g * phi, -g * np.ones_like(phi))


def band_carriers(phi):
    base = np.maximum(1 + phi / e_fermi, 0)
    return n_bulk * (1 - base**1.5), -1.5 * n_bulk / e_fermi * np.sqrt(base)


def solve_stack(kappa, carriers, layer=0.0, h=0.0025):
    """Finite-volume Poisson solution of electrode/film/(layer)/electrode."""
    ne, nf, nl = round(6 / h), round(thick / h), round(layer / h)
    sizes = [ne, nf, nl, ne]
    eps = EPS0 * np.repeat([kappa, kappa_film, kappa_layer, kappa], sizes)
    pol = np.repeat([0.0, P, 0.0, 0.0], sizes)
    metal = np.repeat([1.0, 0.0, 0.0, 1.0], sizes)
    weight = 0.5 * (metal[:-1] + metal[1:])
    phi = np.zeros(len(eps) + 1)
    converged = False
    for _ in range(40):
        disp = -eps * np.diff(phi) / h + pol
        rho, slope = carriers(phi[1:-1])
        residual = np.diff(disp) - h * weight * rho
        bands = np.zeros((3, len(residual)))
        bands[0, 1:] = -eps[1:-1] / h
        bands[1] = (eps[:-1] + eps[1:]) / h - h * weight * slope
        bands[2, :-1] = -eps[1:-1] / h
        step = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged
    left, right, metal_start = ne, ne + nf, ne + nf + nl
    rho, _ = carriers(phi[1:-1])
    charge = h * np.sum((weight * rho)[:left])
    m = round(0.2 / h)
    decay = m * h / np.log(phi[metal_start] / phi[metal_start + m])
    return dict(V=phi[right] - phi[left], sigma=charge, decay=decay,
                surface=phi[metal_start])


# Linear stack: numerical solution against the formulas
table = {}
for kap in kappas:
    num = solve_stack(kap, linear_carriers(dos))
    s = elastance(kap)
    V = lost_voltage(2 * s)
    sigma = V / (2 * s)
    assert abs(num["V"] / V - 1) < 1e-3
    assert abs(num["sigma"] / sigma - 1) < 1e-3
    assert abs(num["decay"] / screening_length(kap) - 1) < 1e-3
    # states available within the measured depth hold the charge
    assert abs(dos * num["surface"] * num["decay"] / num["sigma"] - 1) < 2e-3
    table[kap] = num
assert table[5.0]["decay"] < table[10.0]["decay"] < table[20.0]["decay"]
assert table[5.0]["V"] > table[10.0]["V"] > table[20.0]["V"]
assert table[5.0]["sigma"] < table[10.0]["sigma"] < table[20.0]["sigma"]

# Logarithmic slope of V with kappa
up = solve_stack(5 * 1.05, linear_carriers(dos))["V"]
down = solve_stack(5 / 1.05, linear_carriers(dos))["V"]
slope_num = np.log(up / down) / (2 * np.log(1.05))
C_s = 1 / (2 * elastance(5.0))
assert abs(slope_num + 0.5 * C_s / (C_film + C_s)) < 1e-3

# Control: fourfold density of states at the old permittivity
control = solve_stack(5.0, linear_carriers(4 * dos))
assert abs(control["V"] / table[20.0]["V"] - 1) < 1e-3
assert abs(table[20.0]["decay"] / control["decay"] - 4) < 0.01


# Energy of an exponential charge profile of depth L carrying charge P
def energies(L, kappa):
    field = quad(lambda x: (P * np.exp(-x / L))**2 / (2 * EPS0 * kappa),
                 0, 30 * L)[0]
    band = quad(lambda x: (P / L * np.exp(-x / L))**2 / (2 * dos),
                0, 30 * L)[0]
    return field, band


best = {}
for kap in (5.0, 20.0):
    best[kap] = minimize_scalar(lambda L: sum(energies(L, kap)),
                                bounds=(0.02, 2), method="bounded",
                                options={"xatol": 1e-8}).x
    assert abs(best[kap] / screening_length(kap) - 1) < 1e-4
    from_stack = P**2 * table[kap]["surface"] / table[kap]["sigma"] / 2
    assert abs(sum(energies(best[kap], kap)) / from_stack - 1) < 2e-3
W_old = energies(best[5.0], 5.0)
W_frozen = energies(best[5.0], 20.0)
W_new = energies(best[20.0], 20.0)
assert abs(W_old[0] / W_old[1] - 1) < 1e-3
assert sum(W_old) > sum(W_frozen) > sum(W_new)


# Nonlinear carriers: first integral of Poisson's equation
def nonlinear_drop(sigma, kappa, sign):
    def balance(size):
        u = sign * size / e_fermi
        work = n_bulk * (0.4 * e_fermi * ((1 + u)**2.5 - 1) - sign * size)
        return work - sigma**2 / (2 * EPS0 * kappa)
    return brentq(balance, 0, 0.999 * e_fermi)


nonlinear = {}
for kap in (5.0, 20.0):
    sig = brentq(lambda q: nonlinear_drop(q, kap, 1)
                 + nonlinear_drop(q, kap, -1) - (P - q) / C_film, 1e-3, P)
    acc, dep = nonlinear_drop(sig, kap, 1), nonlinear_drop(sig, kap, -1)
    num = solve_stack(kap, band_carriers)
    assert abs(num["V"] / (acc + dep) - 1) < 1e-3
    assert abs(num["surface"] / acc - 1) < 1e-3
    nonlinear[kap] = (acc, dep, acc + dep)
assert nonlinear[20.0][2] < nonlinear[5.0][2]


# Nonlocal static response of free electrons (specular surface).
# Interference of incoming and reflected waves is left out, so this
# understates the nonlocal correction at a hard wall.
def lindhard(k):
    q = k / (2 * k_fermi)
    if q < 1e-4:
        return 1 - q * q / 3
    if q > 50:
        return 1 / (3 * q * q) + 1 / (15 * q**4)
    if abs(q - 1) < 1e-12:
        return 0.5
    return 0.5 + (1 - q * q) / (4 * q) * np.log(abs((1 + q) / (1 - q)))


k_test = 3 * k_fermi
chi_def = dblquad(lambda c, p: p * p / (np.pi**2 * A_KIN
                  * (k_test**2 + 2 * p * k_test * c)), 0, k_fermi, -1, 1)[0]
assert abs(chi_def / (dos * lindhard(k_test)) - 1) < 1e-6


def specular_elastance(kappa, shape):
    def f(k):
        return 2 / np.pi / (EPS0 * kappa * k * k + dos * shape(k))
    edge = 2 * k_fermi
    return (quad(f, 0, edge, limit=200)[0]
            + quad(f, edge, np.inf, limit=200)[0])


nonlocal_V = {}
for kap in (5.0, 20.0):
    local = specular_elastance(kap, lambda k: 1.0)
    assert abs(local / elastance(kap) - 1) < 1e-6
    nonlocal_V[kap] = lost_voltage(2 * specular_elastance(kap, lindhard))
assert nonlocal_V[20.0] < nonlocal_V[5.0]


# Exchange in the compressibility, from the energy density of the carriers.
# The full static kappa screens exchange here. A slow lattice cannot do so,
# so this does not show that exchange shrinks the benefit of a larger kappa.
def inverse_dos(kappa, exchange):
    def u(n):
        k = (3 * np.pi**2 * n)**(1 / 3)
        ex = 3 / (4 * np.pi) * k * n / (4 * np.pi * EPS0 * kappa)
        return 0.6 * A_KIN * k * k * n - exchange * ex
    dn = 1e-3 * n_bulk
    return (u(n_bulk + dn) - 2 * u(n_bulk) + u(n_bulk - dn)) / dn**2


assert abs(inverse_dos(5.0, 0) * dos - 1) < 1e-4
exchange_V = {kap: lost_voltage(2 * elastance(kap, 1 / inverse_dos(kap, 1)))
              for kap in (5.0, 20.0)}
assert exchange_V[20.0] < exchange_V[5.0]


# Thermal compressibility at fixed carrier density
def thermal_average(func, mu):
    return quad(lambda x: func(mu + KT * x) / (4 * np.cosh(x / 2)**2),
                -40, 40, points=[0], epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def states_below(E):
    return n_bulk * (E / e_fermi)**1.5


def states_at(E):
    return dos * np.sqrt(E / e_fermi)


mu_T = brentq(lambda mu: thermal_average(states_below, mu) - n_bulk,
              0.9 * e_fermi, 1.1 * e_fermi, xtol=1e-12)
thermal_change = thermal_average(states_at, mu_T) / dos - 1
assert abs(thermal_change) < 0.01

# Nonpolar layer between the film and one electrode
layer_V = {}
for kap in (5.0, 20.0):
    series = 2 * elastance(kap) + layer_thick / (EPS0 * kappa_layer)
    layer_V[kap] = lost_voltage(series)
    num = solve_stack(kap, linear_carriers(dos), layer=layer_thick)
    assert abs(num["V"] / layer_V[kap] - 1) < 1e-3
assert layer_V[20.0] < layer_V[5.0]

print("INPUTS (rough illustrative values)")
print(f"polarization P = {P_uc:.1f} uC/cm2 = {P:.4f} e/nm2")
print(f"film: thickness {thick:.1f} nm, permittivity {kappa_film:.0f}")
print(f"density of states g = {dos:.1f} per eV nm3")
print(f"eps0 = {EPS0:.5f} e/(V nm)")
print(f"film capacitance Cf = {C_film:.4f} e/(V nm2)")
print(f"coercive field {coercive:.1f}, breakdown {breakdown:.1f} MV/cm")
print("LINEAR STACK, numerical solution")
for kap in kappas:
    r = table[kap]
    print(f"kappa {kap:.0f}: lambda = {r['decay']:.4f} nm, "
          f"lambda/kappa = {r['decay'] / kap:.5f} nm")
    print(f"  Cs = {1 / (2 * elastance(kap)):.4f} e/(V nm2), "
          f"sigma = {r['sigma'] / UC_CM2:.2f} uC/cm2")
    print(f"  V lost = {r['V']:.3f} V, per electrode {r['surface']:.3f} V")
    print(f"  depolarizing field = {10 * r['V'] / thick:.3f} MV/cm")
    print(f"  electrode surface field = "
          f"{10 * r['sigma'] / (EPS0 * kap):.1f} MV/cm")
print(f"d ln V / d ln kappa at kappa 5 = {slope_num:.3f}")
print(f"control kappa 5, 4g: lambda = {control['decay']:.4f} nm, "
      f"V = {control['V']:.3f} V")
print("ENERGY of one electrode holding charge P, eV/nm2")
print(f"kappa 5: field {W_old[0]:.4f}, band {W_old[1]:.4f}, "
      f"sum {sum(W_old):.4f}")
print(f"kappa 20, depth frozen: field {W_frozen[0]:.4f}, "
      f"band {W_frozen[1]:.4f}, sum {sum(W_frozen):.4f}")
print(f"kappa 20, relaxed: field {W_new[0]:.4f}, band {W_new[1]:.4f}, "
      f"sum {sum(W_new):.4f}")
print("NEGLECTED EFFECTS")
print(f"parabolic band: Fermi energy {e_fermi:.3f} eV, "
      f"density {n_bulk:.2f} per nm3")
print(f"Fermi wavenumber {k_fermi:.2f} per nm, "
      f"pi/kF = {np.pi / k_fermi:.3f} nm")
for kap in (5.0, 20.0):
    a, d, t = nonlinear[kap]
    print(f"kappa {kap:.0f} nonlinear: accumulation {a:.3f}, "
          f"depletion {d:.3f}, V = {t:.3f} V")
    print(f"  nonlocal, no interference: V = {nonlocal_V[kap]:.3f} V")
    print(f"  exchange screened by static kappa: V = {exchange_V[kap]:.3f} V")
    print(f"  with interface layer: V = {layer_V[kap]:.3f} V")
print(f"interface layer: {layer_thick:.1f} nm, "
      f"permittivity {kappa_layer:.0f}")
print(f"change of dn/dmu at 85 C: {100 * thermal_change:.4f} percent")
trap = 0.1                                        # e/nm^2 = 1e13 per cm^2
for kap in (5.0, 20.0):
    full = lost_voltage(2 * elastance(kap))
    less = lost_voltage(2 * elastance(kap), P - trap)
    print(f"kappa {kap:.0f}: 1e13 per cm2 trapped charge at each face "
          f"removes {full - less:.3f} V")
shift = 0.05                                      # nm, within a uniform medium
# Where the charge of the kappa 5 electrode spills into the film, most of the
# saving comes from the weaker field inside the electrode instead.
for k_near in (5.0, kappa_film):
    dv = table[5.0]["sigma"] * shift / (EPS0 * k_near)
    print(f"charge shifted {shift:.2f} nm in uniform permittivity "
          f"{k_near:.0f}: {dv:.3f} V")
print("success")
```

Output:

```
INPUTS (rough illustrative values)
polarization P = 20.0 uC/cm2 = 1.2483 e/nm2
film: thickness 10.0 nm, permittivity 30
density of states g = 10.0 per eV nm3
eps0 = 0.05526 e/(V nm)
film capacitance Cf = 0.1658 e/(V nm2)
coercive field 1.0, breakdown 4.0 MV/cm
LINEAR STACK, numerical solution
kappa 5: lambda = 0.1662 nm, lambda/kappa = 0.03325 nm
  Cs = 0.8311 e/(V nm2), sigma = 16.67 uC/cm2
  V lost = 1.252 V, per electrode 0.626 V
  depolarizing field = 1.252 MV/cm
  electrode surface field = 37.7 MV/cm
kappa 10: lambda = 0.2351 nm, lambda/kappa = 0.02351 nm
  Cs = 1.1754 e/(V nm2), sigma = 17.53 uC/cm2
  V lost = 0.931 V, per electrode 0.465 V
  depolarizing field = 0.931 MV/cm
  electrode surface field = 19.8 MV/cm
kappa 20: lambda = 0.3325 nm, lambda/kappa = 0.01662 nm
  Cs = 1.6623 e/(V nm2), sigma = 18.19 uC/cm2
  V lost = 0.683 V, per electrode 0.341 V
  depolarizing field = 0.683 MV/cm
  electrode surface field = 10.3 MV/cm
d ln V / d ln kappa at kappa 5 = -0.417
control kappa 5, 4g: lambda = 0.0831 nm, V = 0.683 V
ENERGY of one electrode holding charge P, eV/nm2
kappa 5: field 0.2344, band 0.2344, sum 0.4687
kappa 20, depth frozen: field 0.0586, band 0.2344, sum 0.2929
kappa 20, relaxed: field 0.1172, band 0.1172, sum 0.2344
NEGLECTED EFFECTS
parabolic band: Fermi energy 2.155 eV, density 14.37 per nm3
Fermi wavenumber 7.52 per nm, pi/kF = 0.418 nm
kappa 5 nonlinear: accumulation 0.612, depletion 0.643, V = 1.255 V
  nonlocal, no interference: V = 1.279 V
  exchange screened by static kappa: V = 1.164 V
  with interface layer: V = 1.950 V
kappa 20 nonlinear: accumulation 0.337, depletion 0.346, V = 0.683 V
  nonlocal, no interference: V = 0.687 V
  exchange screened by static kappa: V = 0.670 V
  with interface layer: V = 1.505 V
interface layer: 0.5 nm, permittivity 10
change of dn/dmu at 85 C: -0.0169 percent
kappa 5: 1e13 per cm2 trapped charge at each face removes 0.100 V
kappa 20: 1e13 per cm2 trapped charge at each face removes 0.055 V
charge shifted 0.05 nm in uniform permittivity 5: 0.188 V
charge shifted 0.05 nm in uniform permittivity 30: 0.031 V
success
```
